# Boltzmann and Fermi-Dirac charge in a gated two-dimensional channel

## Problem

An atomically thin semiconductor faces a gate through an insulator of capacitance $C$ per unit area. Treat the semiconductor as a single charged sheet with one occupied parabolic subband, effective mass $m$, two spin states and one valley. Its contacts are grounded and there is no drain bias, so the channel has one Fermi level. Neglect holes and traps at first.

Let $V$ be the gate voltage measured from the value at which the sheet, if it carried no charge, would have its Fermi level at the subband edge. The work-function difference and any fixed charge are absorbed in this origin. The elementary charge is $q>0$, and $n$ is the number of electrons per area.

(a) Derive the charge equation for Fermi-Dirac and for Boltzmann statistics.

(b) Solve the Boltzmann equation for $n(V)$ with the Lambert function, defined by $W(z)e^{W(z)}=z$.

(c) At equal gate voltage, let $n_B=(1+\delta)n_F$, where $n_B$ and $n_F$ are the Boltzmann and Fermi-Dirac densities. Decide for which parameters a ten percent departure, $\delta=0.1$, exists, and whether it is unique.

(d) Locate it for an In$_2$O$_3$ film 1 nm thick under 5 nm of HfO$_2$ at 300 K. Take $m=0.2\,m_0$, with $m_0$ the free-electron mass, and a relative permittivity of 18 for the oxide. Compare with the ten percent point at equal Fermi level.

(e) Estimate how effects left out of the model move the answer.

## Solution

### (a) The charge equation

Per unit area, the number of states between $k$ and $k+dk$ is
$$
2\,\frac{2\pi k\,dk}{(2\pi)^2}=\frac{k\,dk}{\pi}.
$$
The energy above the subband edge is $\varepsilon=\hbar^2k^2/2m$, so $k\,dk=m\,d\varepsilon/\hbar^2$. The density of states is therefore the constant $m/(\pi\hbar^2)$.

Let $\eta$ be the height of the Fermi level above the subband edge in units of $k_BT$. With $x=\varepsilon/k_BT$,
$$
n_F=N\int_0^\infty\frac{dx}{e^{x-\eta}+1}
=N\left[-\ln(1+e^{\eta-x})\right]_0^\infty=N\ln(1+e^\eta),
$$
$$
N=\frac{mk_BT}{\pi\hbar^2}.
$$
Boltzmann statistics drop the 1 in the denominator and give $n_B=Ne^\eta$. This is the limit of the first result for $e^\eta\ll1$.

The gate voltage is the sum of two parts. One is the height of the grounded Fermi level above the subband edge, $\eta k_BT/q$ in volts, which is negative when the edge lies above the Fermi level. The other is the drop $qn/C$ across the insulator. With $V_t=k_BT/q$,
$$
V=\eta V_t+\frac{qn}{C}.
$$
Divide by $V_t$ and define $u=V/V_t$ and $\nu=n/N$:
$$
u=\eta+\beta\nu,\qquad
\beta=\frac{qN}{CV_t}=\frac{q^2m}{\pi\hbar^2C}. \tag{1}
$$
The temperature cancels from $\beta$. The numerator $C_Q=q^2m/(\pi\hbar^2)$ is the quantum capacitance of the fully degenerate sheet, so $\beta=C_Q/C$.

To eliminate $\eta$, invert the two density formulas. Boltzmann statistics give $\eta=\ln\nu$. Fermi-Dirac statistics give $e^\nu=1+e^\eta$, hence $\eta=\ln(e^\nu-1)$. The two charge equations are
$$
u=\ln\nu_B+\beta\nu_B,\qquad
u=\ln(e^{\nu_F}-1)+\beta\nu_F. \tag{2}
$$

### (b) The Lambert solution

Exponentiate the Boltzmann equation and multiply by $\beta$:
$$
(\beta\nu_B)e^{\beta\nu_B}=\beta e^u.
$$
This is the defining equation of $W$ with $W=\beta\nu_B$. The right side is positive. The product $we^w$ is negative for $w<0$ and rises steadily from zero to infinity for $w>0$, so there is one real solution, on the principal branch $W_0$:
$$
n_B=\frac{N}{\beta}\,W_0\!\left(\beta e^{V/V_t}\right). \tag{3}
$$

For $\beta e^u\ll1$, $W_0(z)\approx z$ and $n_B\approx Ne^{V/V_t}$: the insulator drop is negligible and the subband edge follows the gate. At high voltage the slope is more useful. Differentiating (2) gives
$$
\frac{du}{d\nu_B}=\frac1{\nu_B}+\beta,\qquad
\frac{du}{d\nu_F}=\frac{1}{1-e^{-\nu_F}}+\beta.
$$
Both right sides are positive, so each density rises steadily with $V$. As the densities grow, the slopes $d\nu/du$ tend to $1/\beta$ and $1/(1+\beta)$. Since $q\,dn/dV=C\beta\,d\nu/du$, the Boltzmann gate capacitance tends to $C$, whereas the Fermi-Dirac one tends to $C\beta/(1+\beta)$, which is $C$ in series with $C_Q$. Boltzmann statistics lose this series element because they place no limit on the occupation of a state.

### (c) When a ten percent point exists

Write $\nu$ for the Fermi-Dirac value and insert $\nu_B=(1+\delta)\nu$ in (2). Equal gate voltage requires
$$
\ln(1+\delta)+\ln\nu+\beta(1+\delta)\nu=\ln(e^\nu-1)+\beta\nu.
$$
Cancel $\beta\nu$ and move $\ln\nu$ to the right:
$$
\ln(1+\delta)+\beta\delta\nu=h(\nu),\qquad
h(\nu)=\ln\frac{e^\nu-1}{\nu}. \tag{4}
$$
For $\nu>0$, $e^\nu-1>\nu$, so $h>0$. The left side increases with $\delta$ and vanishes at $\delta=0$. Hence $\delta>0$: at equal gate voltage the Boltzmann density is the larger.

Now fix $\delta$ and ask which $\nu$ satisfies (4). The left side is a straight line in $\nu$. For the right side,
$$
h'(\nu)=\frac{1}{1-e^{-\nu}}-\frac1\nu,\qquad
h''(\nu)=\frac1{\nu^2}-\frac1{4\sinh^2(\nu/2)}.
$$
Because $\sinh(\nu/2)>\nu/2$, $h''$ is positive. The slope of $h$ thus rises steadily, from $1/2$ at $\nu\to0$ to 1 at $\nu\to\infty$. Consider the difference
$$
F(\nu)=h(\nu)-\beta\delta\nu-\ln(1+\delta),\qquad F(0)=-\ln(1+\delta)<0.
$$

- If $\beta\delta\ge1$, then $F'=h'-\beta\delta<0$ everywhere. $F$ starts negative and falls, so there is no solution.
- If $\beta\delta<1$, the slope of $F$ tends to $1-\beta\delta>0$, so $F$ eventually becomes positive and has a zero. A convex function that starts negative lies above zero everywhere beyond its first zero, so the solution is unique.

The ten percent point therefore exists if and only if
$$
\beta<10,\qquad\text{that is,}\qquad C>\frac{C_Q}{10}.
$$

The same argument shows that each value of $\delta$ between 0 and $1/\beta$ occurs at one density, and that no larger value occurs. Since $\delta$ varies continuously and starts from zero, it must rise steadily with $\nu$, and hence with $V$, towards $1/\beta$. This limit agrees with the ratio of the limiting slopes in part (b), $(1+\beta)/\beta=1+1/\beta$.

At low density a simpler form holds. Expanding,
$$
h=\ln\left(1+\frac\nu2+\frac{\nu^2}{6}+\dots\right)
=\frac\nu2+\left(\frac16-\frac18\right)\nu^2+\dots
=\frac\nu2+\frac{\nu^2}{24}+\dots \tag{5}
$$
For $\nu\ll1$, keep the first term and replace $\ln(1+\delta)$ by $\delta$:
$$
\delta\approx\frac{\nu}{2(1+\beta\nu)}. \tag{6}
$$
The factor $1+\beta\nu$ expresses feedback. An excess of charge increases the insulator drop, which raises the subband edge and removes part of the excess. A thicker insulator strengthens this feedback, so at equal gate voltage it makes the Boltzmann density more accurate.

### (d) The In$_2$O$_3$ example

The insulator capacitance is
$$
C=\frac{18\,\varepsilon_0}{5\ \text{nm}}=3.19\ \mu\text{F/cm}^2.
$$
For $m=0.2\,m_0$, $C_Q=13.39\ \mu\text{F/cm}^2$, so
$$
\beta=\frac{13.39}{3.19}=4.20.
$$
This is below 10, so the point exists. The departure cannot exceed $1/\beta=23.8\%$. At 300 K, $V_t=25.85$ mV and $N=2.160\times10^{12}$ cm$^{-2}$.

For a first estimate, put (5) into (4):
$$
\frac{\nu^2}{24}+a\nu-\ln1.1=0,\qquad a=\frac12-\beta\delta=0.0801.
$$
The positive root is
$$
\nu=12\left(-a+\sqrt{a^2+\frac{\ln1.1}{6}}\right)=0.831.
$$
One Newton step on the full condition improves it. At $\nu=0.83104$,
$$
F=0.44413-0.34899-0.09531=-0.00017,
$$
$$
F'=0.56847-0.41994=0.14853.
$$
The correction $-F/F'=0.0011$ gives $\nu=0.8321$, which agrees with the numerical root of (4), 0.83214. The remaining quantities follow:
$$
\eta=\ln(e^{0.8321}-1)=0.261,
$$
$$
u=0.2610+4.1994\times0.83214=3.7555,
$$
$$
V=3.756\times25.85\ \text{mV}=97.1\ \text{mV},
$$
$$
n_F=0.8321\,N=1.80\times10^{12}\ \text{cm}^{-2}.
$$

The Lambert formula gives the other density at this voltage. Its argument is $\beta e^u=179.5$, for which $W_0=3.844$, so
$$
n_B=\frac{3.844}{4.199}\,N=1.98\times10^{12}\ \text{cm}^{-2}.
$$
The ratio is 1.10, as required. Solving the two gate balances directly for the channel potential, without (3) or (4), gives the same crossing.

Of the 97.1 mV, 90.3 mV falls across the insulator and only 6.7 mV is the height of the Fermi level above the subband edge. The approach to the crossing is gradual:

| $V$ (V) | $n_F$ ($10^{12}$ cm$^{-2}$) | $\delta$ (%) |
|---:|---:|---:|
| −0.10 | 0.0413 | 0.89 |
| 0.00 | 0.593 | 6.6 |
| 0.10 | 1.84 | 10.1 |
| 0.20 | 3.31 | 11.7 |
| 0.50 | 8.04 | 14.4 |
| 1.00 | 16.1 | 16.9 |

In the first row $\nu=0.0191$, and (6) gives 0.88%, close to the tabulated value. In the last row the departure is still well below 23.8%. The reason is the logarithm in (4): for large $\nu$, $h\approx\nu-\ln\nu$, so
$$
\delta\approx\frac1\beta\left[1-\frac{\ln\nu+\ln(1+\delta)}{\nu}\right].
$$
At 1 V, $\nu=7.44$ and the bracket is 0.71, which accounts for the 16.9%.

**Equal Fermi level.** If the comparison holds $\eta$ fixed instead of $V$, the ratio of the densities is
$$
\frac{e^\eta}{\ln(1+e^\eta)}=\frac{e^\nu-1}{\nu}=1.1.
$$
This is (4) with $\beta=0$: there is no insulator feedback. The solution is $\nu=0.1877$ and $\eta=-1.578$, so the Fermi level lies about 1.6 $k_BT$ below the subband edge. These two numbers do not depend on the gate, mass or temperature. Here the density is $4.05\times10^{11}$ cm$^{-2}$, a factor 4.4 below the crossing at equal gate voltage.

The difference shows how strong the feedback is. At $\nu=0.8321$, the Boltzmann formula evaluated at the true Fermi level would overestimate the density by $(e^\nu-1)/\nu-1=56\%$. At equal gate voltage the error is 10%. A small error in gated charge therefore does not show that the sheet is nondegenerate.

**A thicker oxide.** With mass and permittivity held fixed, $\beta$ is proportional to the oxide thickness and reaches 10 at 11.9 nm. From that thickness upwards there is no ten percent point at equal gate voltage. For 20 nm the departure stays below 6% at every voltage in this model.

**Temperature.** Since $\beta$ does not contain $T$, the crossing value of $\nu$ does not either. Both $N$ and $V_t$ are proportional to $T$, so the crossing density and voltage are too. At 400 K they are $2.40\times10^{12}$ cm$^{-2}$ and 0.129 V. This voltage is measured from the band-edge origin, which may itself shift with temperature in a device.

### (e) What the model leaves out

The crossing is well defined in the model but sensitive to its parameters, because the line and the curve in (4) meet at a small angle. Differentiating $F=0$ at fixed $\delta$ gives
$$
(h'-\beta\delta)\,d\nu=\delta\nu\,d\beta,
\qquad
\frac{d\ln\nu}{d\ln\beta}=\frac{\beta\delta}{h'-\beta\delta}\approx\frac{0.42}{0.15}=2.8.
$$
A one percent change in $\beta$ thus moves the crossing density by nearly three percent at fixed $N$. The changes below are made one at a time.

**Charge spread through the film.** The electrons do not sit at the oxide surface. Let $x$ be the depth divided by the film thickness $t$, $p(x)$ the normalized charge profile and $P(x)$ the fraction of charge between the surface and $x$. With no field at the far face, Gauss's law gives a field $(qn/\varepsilon_s)(1-P)$ at $x$, where $\varepsilon_s$ is the film permittivity. To first order, the subband shifts by the potential drop averaged over the profile. This drop equals $qnt/\varepsilon_s$ times
$$
\int_0^1p(x)\int_0^x[1-P(y)]\,dy\,dx=\int_0^1[1-P(y)]^2dy,
$$
where the order of integration was exchanged. For a hard-wall ground state $p=2\sin^2\pi x$ and $1-P=1-x+\sin(2\pi x)/2\pi$. Squaring and integrating gives
$$
\frac13+\frac1{2\pi^2}+\frac1{8\pi^2}=0.397.
$$
The drop is proportional to $n$, so it acts as a capacitance $\varepsilon_s/(0.397\,t)$ in series with $C$. For $t=1$ nm and a relative permittivity of 9, $\beta$ rises to 4.87 and the crossing moves to $2.96\times10^{12}$ cm$^{-2}$, 65% higher. This figure depends on the hard walls. With finite barriers of 2 eV towards the oxide and 4 eV towards air, and the same mass throughout, some charge leaks into the oxide and the crossing lies only about 37% higher.

**Interface traps.** Suppose traps have a constant density $D$ per area and energy, and let their charge at $\eta=0$ be part of the voltage origin. They add a charge $C_t\eta V_t$, with $C_t=q^2D$, and the balance becomes
$$
u=(1+\gamma)\eta+\beta\nu,\qquad\gamma=C_t/C.
$$
Subtracting the two statistics as before and dividing by $1+\gamma$ reproduces (4) with $\beta$ replaced by $\beta/(1+\gamma)$. For $D=5\times10^{12}$ cm$^{-2}$eV$^{-1}$ the effective $\beta$ is 3.36, and the crossing falls to $1.11\times10^{12}$ cm$^{-2}$.

**A heavier mass.** Confinement in a nonparabolic band can raise the in-plane mass. With $m=0.3\,m_0$ and $C$ fixed, $\beta=6.30$ and the crossing moves to $1.34\times10^{13}$ cm$^{-2}$ at 0.78 V. This is the largest shift among the single changes computed here, and for a 1 nm film it is not an extreme case. A confinement energy near 0.8 eV (see below) and an assumed nonparabolicity of 0.3 to 0.7 eV$^{-1}$ give an in-plane mass of roughly 0.28 to $0.36\,m_0$. Mass and charge spread both raise $\beta$. With the hard-wall spread included, $m=0.3\,m_0$ puts the crossing at $2.6\times10^{13}$ cm$^{-2}$, where the oxide field is about 2.6 MV/cm, and $m=0.45\,m_0$ removes it.

**Exchange.** Exchange between electrons of equal spin lowers the bottom of the band. In two dimensions the bare Coulomb interaction is $q^2/(2\bar\varepsilon k)$ in wave-vector space, so the lowering is
$$
\int\frac{d^2k}{(2\pi)^2}\frac{q^2}{2\bar\varepsilon k}f(k)
=\frac{q^2}{4\pi\bar\varepsilon}\int_0^\infty f(k)\,dk,
$$
where $f$ is the Fermi occupation. Taking $\bar\varepsilon$ as the mean of oxide and air, 9.5 in relative units, gives 35 meV at the crossing. This leaves out the metal gate, whose screening from 5 nm away lowers the bare value to about 24 meV. Static screening by the electrons themselves has a larger effect and brings the lowering to about 11 meV, with or without the gate. These energies are not small compared with $k_BT$, which is 26 meV. The screened figure is only part of the lowering. The same screening brings a Coulomb-hole term, which in the static approximation is larger, roughly 35 to 45 meV. Measured against bare exchange, correlation is the smaller part: for the ungated gas at this density and zero temperature it lowers the chemical potential by about 7 meV, against 32 meV from exchange. The total lowering is therefore some tens of meV rather than 11 meV, and the resulting shift of the crossing remains undetermined.

**Other limits of the model.** Without fixed charge, which would add to or subtract from it, the oxide field at the crossing of part (d) is 0.18 MV/cm, far below the few MV/cm at which good HfO$_2$ roughly breaks down. For a barrier 2 eV above the subband edge and a tunnelling mass of $0.15\,m_0$, the tunnelling factor through 5 nm is about $10^{-12}$. If 2 eV is instead the offset between the band edges, as in the finite-barrier case above, confinement raises the subband by about 0.8 eV and the factor is about $4\times10^{-10}$. In a short channel, either value should leave the charge balance almost undisturbed by direct tunnelling. A second subband would hold 1% of the first one's charge if it lay 0.13 eV higher. Hard walls give a spacing of 5.6 eV. That exceeds the assumed oxide barrier and so cannot be taken literally. With the finite barriers above, the film binds only one subband and the oxide band edge lies 1.2 eV higher, which leaves ample room for the single-subband assumption.

**The real case.** Transistors with In$_2$O$_3$ channels about 1 nm thick and HfO$_2$ gate insulators a few nanometres thick are made. The mass, permittivities and trap density used here are rough typical values, and such a film is a thin layer rather than a crystallographic monolayer. Real films depart from the model through disorder, traps and an uncertain mass. The trap and mass changes above alone spread the crossing from about $1\times10^{12}$ to $1\times10^{13}$ cm$^{-2}$. The value $1.8\times10^{12}$ cm$^{-2}$ therefore belongs to the stated model; for a real film, with its parameters this uncertain, the calculation does not fix even the order of magnitude.

## Calculated quantities

```
Inputs: mass 0.2 m0, T 300 K, one valley
Oxide: 5.0 nm, permittivity 18
Film: 1.0 nm, permittivity 9
Thermal voltage Vt = 25.852 mV
Density scale N = 2.1598e+12 cm^-2
Insulator capacitance C = 3.1875 uF/cm2
Degenerate quantum capacitance = 13.3856 uF/cm2
beta = 4.1994; departure limit 1/beta = 23.81 %
V (V) | n_Boltzmann (cm^-2) | n_Fermi (cm^-2) | departure (%)
-0.10 | 4.1624e+10 | 4.1257e+10 | 0.889
 0.00 | 6.3203e+11 | 5.9279e+11 | 6.618
 0.10 | 2.0231e+12 | 1.8381e+12 | 10.063
 0.20 | 3.7019e+12 | 3.3145e+12 | 11.685
 0.50 | 9.2020e+12 | 8.0444e+12 | 14.390
 1.00 | 1.8782e+13 | 1.6069e+13 | 16.888
Ten percent point at equal gate voltage:
  nu = 0.83214; quadratic estimate = 0.83104
  eta = 0.26101; u = 3.75551
  gate voltage = 0.09709 V
  Fermi-Dirac density = 1.7973e+12 cm^-2
  Boltzmann density = 1.9770e+12 cm^-2
  Lambert argument = 179.5494; W0 = 3.84395
  insulator voltage drop = 90.34 mV
Ten percent point at equal Fermi level:
  eta = -1.57768; nu = 0.18769
  density = 4.0537e+11 cm^-2
No crossing at or above oxide thickness 11.91 nm
20 nm oxide: departure limit = 5.95 %
Changed model: effective beta | V (V) | n_Fermi (cm^-2)
  charge spread: 4.866 | 0.2000 | 2.957e+12
  traps: 3.356 | 0.0428 | 1.108e+12
  mass 0.3 m0: 6.299 | 0.7806 | 1.341e+13
  400 K: 4.199 | 0.1294 | 2.396e+12
Trap density used = 5.0e+12 cm^-2 eV^-1
Hartree depth / film thickness = 0.3967
Mean permittivity for exchange = 9.5
Exchange lowering, bare = 35.0 meV
Exchange lowering, screened = 11.0 meV
Subband spacing for 1 % occupation = 0.130 eV
Hard-wall subband spacing = 5.64 eV
Oxide field at crossing = 0.181 MV/cm
Tunnel barrier 2.0 eV, tunnel mass 0.15 m0
WKB exponent = 27.74; factor = 9.0e-13
```
